# The random dimer resonance, one prediction at a time

An infinite chain of sites obeys

$$t(\psi_{n+1}+\psi_{n-1})+\varepsilon_n\psi_n=E\psi_n ,\qquad t>0 .$$

It is assembled from independent blocks: with probability $P$ the next block is a pair of sites with energy $\varepsilon_b$, and with probability $1-P$ it is one site with energy $\varepsilon_a\neq\varepsilon_b$. Here $0<P<1$, and lengths are counted in sites. Pause at each **Predict** and commit to an answer before reading on.

## Problem 1: one pair

Write $x=(E-\varepsilon_b)/t$. Find the matrix that carries $(\psi_n,\psi_{n-1})$ across a pair, and evaluate it at $E=\varepsilon_b$.

**Predict:** one $b$ site turns the vector $(\psi_n,\psi_{n-1})$ by a quarter turn at $x=0$. What do two do?

**Solution.** One $b$ site gives

$$T_b=\begin{pmatrix}x&-1\\1&0\end{pmatrix},\qquad \operatorname{tr}T_b=x,\quad \det T_b=1 .$$

The Cayley–Hamilton theorem then gives

$$T_b^2=xT_b-\mathbb 1 .$$

At $x=0$ the pair contributes $-\mathbb 1$. This matrix commutes with everything, so any arrangement of pairs changes the wave at most by an overall sign, compared with the $a$ sites alone. A single $b$ site has no such property, since its matrix at $x=0$ is not a multiple of $\mathbb 1$.

## Problem 2: the host, and the reflection off resonance

When does the host carry a wave at $E=\varepsilon_b$? How strongly does a pair mix the two directions of travel when $x\neq0$?

**Predict:** does the mixing amplitude start at order $x$ or $x^2$?

**Solution.** On $a$ sites, $\psi_n=Ae^{ikn}+Be^{-ikn}$ with $2\cos k=(E-\varepsilon_a)/t$. At resonance $k=k_0$ is real, with $\sin k_0\neq0$, if

$$|\varepsilon_a-\varepsilon_b|<2t .$$

Take $0<k<\pi$. The columns of

$$S=\begin{pmatrix}e^{ik}&e^{-ik}\\1&1\end{pmatrix}$$

are the two host waves. In this basis the pair becomes

$$S^{-1}T_b^2S=\begin{pmatrix}\alpha&\beta\\\beta^*&\alpha^*\end{pmatrix},\qquad
\beta=\frac{x(x-2\cos k)e^{-ik}}{2i\sin k},$$

with $|\alpha|^2-|\beta|^2=1$. To first order,

$$\alpha=-1+\frac{ix}{\sin k_0},\qquad |\beta|^2=x^2\cot^2k_0+O(x^3).$$

The mixing amplitude starts at order $x$, and the reflected intensity at order $x^2$.

## Problem 3: the Lyapunov exponent

Find the growth rate $\gamma$ of $\ln|\psi|$ per site, to order $x^2$.

**Predict:** may we add the pairs' reflected intensities as if their phases were independent?

**Solution.** For a real solution $B=A^*$, so $z=B/A$ has $|z|=1$. An $a$ site maps $z$ to $e^{-2ik}z$. A pair maps it to

$$z'=\frac{\beta^*+\alpha^*z}{\alpha+\beta z}
=z+\frac{2ix}{\sin k_0}z-\beta^*+\beta z^2+O(x^2).$$

Let $\langle\cdot\rangle$ be the average over a long chain. It is unchanged by adding one block, and the new block is independent of the preceding $z$. Applied to $z$ and $z^2$, this gives

$$(1-P)(1-e^{-2ik})\langle z\rangle=O(x),\qquad(1-P)(1-e^{-4ik})\langle z^2\rangle=O(x).$$

Because $0<k_0<\pi$ and $\varepsilon_a\ne\varepsilon_b$ excludes $k_0=\pi/2$, both averages are $O(x)$. Returning to the equation for $\langle z\rangle$,

$$\langle z\rangle=-\frac{P\beta^*}{(1-P)(1-e^{-2ik})}+O(x^2).$$

A pair multiplies $|A|$ by $|\alpha+\beta z|$, and an $a$ site leaves it unchanged. The growth per block is therefore

$$P\left[\tfrac12|\beta|^2-\operatorname{Re}(\beta\langle z\rangle)\right]+O(x^3).$$

Since $\operatorname{Re}[1/(1-e^{-2ik})]=1/2$, the bracket equals $|\beta|^2/[2(1-P)]$. The first term alone is the independent-phase answer; correlations multiply it by $1/(1-P)$. A block has mean length $(1-P)+2P=1+P$, so

$$\boxed{\gamma=Gx^2+O(x^3),\qquad G=\frac{P\cot^2k_0}{2(1-P^2)}}$$

and the localisation length $1/\gamma$ diverges as $(E-\varepsilon_b)^{-2}$.

## Problem 4: how many states cross a finite chain?

Call a state transparent if $N\gamma\le1$ in a chain of $N$ sites with fixed ends. Count such states for large $N$.

**Predict:** the window narrows as $N$ grows. Does the count fall too?

**Solution.** The leading-order window is $|x|\le x_N=(GN)^{-1/2}$. The mean phase advance of $A$ per block is

$$\Phi=(1-P)k+P\left(\pi-\frac{x}{\sin k_0}\right)+O(x^2),$$

because $\beta\langle z\rangle=O(x^2)$. From $2\cos k=x+2\cos k_0$ we get $dk/dx=-1/(2\sin k_0)$ at resonance. Hence

$$\left|\frac{d\Phi}{dx}\right|=\frac{1+P}{2\sin k_0}.$$

Dividing by the mean block length gives a phase slope $1/(2\sin k_0)$ per site. By Sturm's oscillation theorem, each extra phase $\pi$ along the chain adds one state. The window has width $2x_N$, so the mean count is, to leading order,

$$\mathcal N=\frac{N}{\pi}\,\frac{2x_N}{2\sin k_0}=\frac{1}{\pi\sin k_0}\sqrt{\frac{N}{G}} .$$

The count grows as $N^{1/2}$, while the transparent fraction falls as $N^{-1/2}$.

## Problem 5: how does a packet spread?

Let $\delta$ be a detuning with $\gamma=C\delta^2$; for the electronic chain $\delta=x$ and $C=G$. A packet has uniform weight on $|\delta|\le W$. As the premise for its spreading, a component travels at a common speed $v$ until its distance reaches $1/\gamma$, and then stops. Find the mean square displacement at time $\tau$.

**Predict:** moving components contribute $(v\tau)^2$ each. What does their shrinking share do to the exponent?

**Solution.** Components with $|\delta|<\delta_\tau=(Cv\tau)^{-1/2}$ are still moving. For $\delta_\tau<W$,

$$\langle X^2\rangle=\frac1{2W}\left[2(v\tau)^2\delta_\tau+2\int_{\delta_\tau}^{W}\frac{d\delta}{C^2\delta^4}\right].$$

Evaluating the integral gives

$$\boxed{\langle X^2\rangle=\frac1{2W}\left[\frac{8(v\tau)^{3/2}}{3\sqrt C}-\frac{2}{3C^2W^3}\right]}$$

The second term is constant, so $\langle X^2\rangle\propto\tau^{3/2}$ at long times. The moving share falls as $\tau^{-1/2}$ and lowers the ballistic exponent from 2 to $3/2$.

## Problem 6: a harmonic chain with paired heavy masses

Now the blocks are single masses $m_a$ and pairs of heavier masses $m_b$, joined by equal springs $K$. The model uses assumed values $m_a=$ 30 amu, $m_b=$ 75 amu, $K=$ 50 N/m and $P=$ 0.2. Find the resonance, the number of transparent modes in a chain of 10000 masses, and the spread of vibrational energy.

**Predict:** which frequency makes a heavy site act like a $b$ site at $x=0$?

**Solution.** Newton's law at angular frequency $\omega$ is

$$u_{n+1}+u_{n-1}=\left(2-\frac{m_n\omega^2}{K}\right)u_n .$$

The bracket plays the part of $(E-\varepsilon_n)/t$. For a heavy mass it vanishes at

$$\omega_0=\sqrt{\frac{2K}{m_b}} .$$

Here $\omega_0=$ 28.3 rad/ps, and each heavy pair has the transfer matrix $-\mathbb 1$.

With $r=m_b/m_a$, the host has $\cos k_0=1-1/r$. It carries a wave if $r>1/2$, which every heavy pair satisfies because $r>1$. Also $\sin k_0=\sqrt{2r-1}/r$.

**Localisation.** Let $\delta=(\omega-\omega_0)/\omega_0$. Then $x=2-2(1+\delta)^2=-4\delta+O(\delta^2)$. Problem 3 uses only the block matrices, so it gives

$$\gamma= C\delta^2+O(\delta^3),\qquad C=16G=\frac{8P(r-1)^2}{(1-P^2)(2r-1)} .$$

For this chain $C=$ 0.938.

**Predict:** can the mode count be copied from Problem 4 unchanged?

**Counting.** No: the host's dependence on $x$ has changed. Now $2\cos k=2-(2-x)/r$, so $|dk/dx|=1/(2r\sin k_0)$. The phase slope per site is

$$\sigma=\frac{(1-P)/(2r)+P}{(1+P)\sin k_0}$$

per unit $x$, or $4\sigma$ per unit $\delta$. The transparent window is $|\delta|\le(CN)^{-1/2}$, which is 0.0103, and the mean number of modes inside is

$$\mathcal N=\frac{8\sigma}{\pi}\sqrt{\frac NC} .$$

The model gives 98.6 modes. Four times as many masses would double this number.

**Spreading.** The speed is the frequency change per unit phase per site, $v=\omega_0/(4\sigma)$, or 18.9 sites/ps. Take an energy packet of assumed half-width $W=$ 0.05, centred on $\omega_0$, and apply the premise of Problem 5 with $C\delta^2$ and this $v$ used throughout the band. After 1 ns the root-mean-square displacement is 8450 sites.

The paired masses thus reproduce the whole chain of results: a pair matrix $-\mathbb 1$ at $\omega_0$, $\gamma\propto(\omega-\omega_0)^2$, a number of transparent modes proportional to $N^{1/2}$, and, under the stated spreading premise, $\langle X^2\rangle\propto\tau^{3/2}$.